# Wafer loading in a stirred reactor: finding the zero-load growth rate: test program

```python
# RESULT UNDER TEST: in a well-stirred reactor with first-order deposition,
#   1/R(N) = a + b*N,  so R(1)=100 and R(3)=80 nm/min give R0 = 1/a = 114.3 nm/min.
# N: number of wafers; R: growth rate; R0: rate on a vanishingly small test piece;
# F: precursor feed; Q: volume outflow; A: growing area per wafer (both faces);
# k: surface rate constant; n: silicon atoms per volume; b = n*A/F;
# U = N*b*R: fraction of the feed deposited on the wafers.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import fsolve
from scipy.special import i0

R1, R3 = 100.0, 80.0                       # measured rates, nm/min


def extrapolate(rate_one, rate_three):
    slope = (1 / rate_three - 1 / rate_one) / 2
    intercept = 1 / rate_one - slope
    return 1 / intercept, intercept, slope


R0, a, b = extrapolate(R1, R3)
R2 = 1 / (a + 2 * b)
line_R0 = R1 + (R1 - R3) / 2               # straight line through R itself
U1, U3 = b * R1, 3 * b * R3

# ---- reactor data: rough typical values for polysilicon from silane (SI units)
T = 950.0
pressure_torr = 2.0
total_sccm = 500.0
wafer_radius = 0.10
wafer_gap = 0.03
side, height = 0.30, 0.12
activation_eV = 1.6
diffusivity_300K_1atm = 0.6e-4             # silane in hydrogen, m2/s
P = pressure_torr * const.torr
A = 2 * np.pi * wafer_radius**2
V = side**2 * height
n = 8 / const.physical_constants['lattice parameter of silicon'][0]**3
loschmidt = const.physical_constants[
    'Loschmidt constant (273.15 K, 101.325 kPa)'][0]
sccm = loschmidt * 1e-6 / 60               # molecules per second
nm_min = 1e-9 / 60                         # metres per second
total_flow = total_sccm * sccm
Q = total_flow * const.k * T / P
F = n * A * nm_min / b                     # feed inferred from the slope
k = n * R0 * nm_min * Q / F                # inferred with inert walls
mass = (28.085 + 4 * 1.008) * const.atomic_mass
thermal_speed = np.sqrt(8 * const.k * T / (np.pi * mass))
reaction_probability = k / (thermal_speed / 4)
silane_torr = pressure_torr * F / total_flow


# ---- independent road: fill an empty reactor and wait for the steady state
def simulate(wafers, surface_k, wall_loss=0.0):
    """Return growth rate in nm/min and the fraction of feed pumped out."""
    tau = V / Q
    scale = F / Q

    def balance(t, y):
        c = y[0] * scale
        gain = F - Q * c - wall_loss * c - wafers * A * surface_k * c
        return [gain * tau / (V * scale)]

    run = solve_ivp(balance, (0, 40), [0.0], rtol=1e-10, atol=1e-12)
    c_end = run.y[0, -1] * scale
    return surface_k * c_end / n / nm_min, Q * c_end / F


sim = {N: simulate(N, k) for N in (1, 2, 3)}
coupon = simulate(1e-7, k)[0]
for N, expected in ((1, R1), (2, R2), (3, R3)):
    assert abs(sim[N][0] - expected) < 1e-4
    assert abs((1 - sim[N][1]) - N * b * expected) < 1e-6
    assert abs(sim[N][0] / coupon - (1 - N * b * expected)) < 1e-6
assert abs(coupon - R0) < 1e-3
assert abs(line_R0 - coupon) > 4           # the straight line in R fails

# Wall loss and another rate constant: the extrapolation must still work.
k_other, loss = 2.7 * k, 0.3 * Q
wall1 = simulate(1, k_other, loss)[0]
wall3 = simulate(3, k_other, loss)[0]
wall_coupon = simulate(1e-7, k_other, loss)[0]
wall_R0, _, wall_slope = extrapolate(wall1, wall3)
assert abs(wall_R0 / wall_coupon - 1) < 1e-5
assert abs(wall_slope / b - 1) < 1e-5      # slope n*A/F: no effect of k or wall loss
wall_U3 = 3 * wall_slope * wall3
assert abs(wall3 / wall_coupon - (1 - wall_U3)) < 1e-5

# ---- error propagation, checked by central differences
sens1 = 1.5 * (R0 / R1)**2
sens3 = -0.5 * (R0 / R3)**2
d = 1e-3
num1 = (extrapolate(R1 + d, R3)[0] - extrapolate(R1 - d, R3)[0]) / (2 * d)
num3 = (extrapolate(R1, R3 + d)[0] - extrapolate(R1, R3 - d)[0]) / (2 * d)
assert abs(num1 - sens1) < 1e-5 and abs(num3 - sens3) < 1e-5
R0_error = np.hypot(sens1, sens3)          # for 1 nm/min in each rate


# ---- departures from the model, each fitted again to the same two rates
def refit(model):
    """model(N, R, load) is R/R0; the unknowns are R0/100 and the load."""
    def misfit(p):
        return [R / 100 - p[0] * model(N, R, p[1])
                for N, R in ((1, R1), (3, R3))]
    root, info, flag, message = fsolve(misfit, [1.12, 0.14],
                                       xtol=1e-12, full_output=True)
    assert max(abs(np.array(misfit(root)))) < 1e-9, message
    return 100 * root[0]


def half_order(N, R, load):
    return np.sqrt(max(1 - N * load * R / 100, 0.0))


def extra_gas(N, R, load):
    made = N * n * A * R * nm_min / total_flow   # one net molecule per Si atom
    return (1 - N * load * R / 100) / (1 + made)


def cell_chain(cells):
    def model(N, R, load):
        c, total = 1.0, 0.0
        for _ in range(cells):
            c /= 1 + N * load / cells
            total += c
        return total / cells
    return model


cooling = np.exp(-activation_eV * const.e / const.k * (1 / (T - 1) - 1 / T))


def colder_three(N, R, load):
    f = cooling if N == 3 else 1.0
    return f / (1 + N * load * f)


crack = 0.10                               # trial cracking loss divided by Q
wall_ratio = (2 * side**2 + 4 * side * height) / A


def cracking(N, R, load):
    supply = load + crack / (wall_ratio + N)
    supply0 = load + crack / wall_ratio
    return supply / supply0 * (1 + crack) / (1 + crack + N * load)


R0_half = refit(half_order)
R0_gas = refit(extra_gas)
R0_one_cell = refit(cell_chain(1))
R0_chain200 = refit(cell_chain(200))
R0_chain = refit(cell_chain(400))
R0_cold = refit(colder_three)
R0_crack = refit(cracking)
assert abs(R0_one_cell - R0) < 1e-5
# Plug flow: R/R0 = (1-exp(-N x))/(N x); q = exp(-x) solves a quadratic.
q = (-1 + np.sqrt(1 - 4 * (1 - 3 * R3 / R1))) / 2
R0_plug = R1 * (-np.log(q)) / (1 - q)
assert abs(R0_chain - R0_plug) < 0.05
largest_shift = max(abs(x - R0) for x in
                    (R0_half, R0_gas, R0_chain, R0_cold, R0_crack))
assert largest_shift < 5

# ---- mixing by diffusion, and depletion between two facing wafers
D = diffusivity_300K_1atm * (T / 300)**1.7 * const.atm / P
residence = V / Q
mixing = (side / np.pi)**2 / D
assert mixing < 0.2 * residence
phi2 = 2 * k * wafer_radius**2 / (D * wafer_gap)
centre = 1 / i0(np.sqrt(phi2))
M = 300
dr = 1 / M
matrix, source = np.zeros((M, M)), np.zeros(M)
for i in range(M):
    matrix[i, i] += phi2 * (i + 0.5) * dr * dr
    if i < M - 1:
        g = (i + 1) * dr / dr
        matrix[i, i] += g
        matrix[i, i + 1] -= g
        matrix[i + 1, i + 1] += g
        matrix[i + 1, i] -= g
matrix[-1, -1] += 2 / dr
source[-1] = 2 / dr
assert abs(np.linalg.solve(matrix, source)[0] - centre) < 1e-4

print(f"Measured rate, one wafer: {R1:.1f} nm/min")
print(f"Measured rate, three wafers: {R3:.1f} nm/min")
print(f"Slope b: {b:.5f} min/nm per wafer")
print(f"Intercept a: {a:.5f} min/nm")
print(f"Zero-load rate R0: {R0:.2f} nm/min")
print(f"Simulated rate on tiny coupon: {coupon:.2f} nm/min")
print(f"Straight line in R, zero load: {line_R0:.2f} nm/min")
print(f"Predicted rate, two wafers: {R2:.2f} nm/min")
print(f"Straight line in R, two wafers: {(R1 + R3) / 2:.2f} nm/min")
print(f"Feed fraction deposited, one wafer: {100 * U1:.1f} %")
print(f"Feed fraction deposited, three wafers: {100 * U3:.1f} %")
print(f"Sensitivity dR0/dR(1): {sens1:.3f} (no unit)")
print(f"Sensitivity dR0/dR(3): {sens3:.3f} (no unit)")
print(f"R0 error for independent 1 nm/min errors: {R0_error:.2f} nm/min")
print(f"Wall-loss test, R(1) and R(3): {wall1:.2f}, {wall3:.2f} nm/min")
print(f"Wall-loss test, extrapolated: {wall_R0:.2f} nm/min")
print(f"Wall-loss test, coupon: {wall_coupon:.2f} nm/min")
print(f"Temperature: {T:.0f} K")
print(f"Pressure: {pressure_torr:.1f} Torr")
print(f"Total inlet flow: {total_sccm:.0f} sccm")
print(f"Wafer diameter: {2000 * wafer_radius:.0f} mm")
print(f"Growing area per wafer, both faces: {A * 1e4:.1f} cm2")
print(f"Silicon atom density: {n * 1e-6:.3e} cm^-3")
print(f"Silane feed from slope: {F / sccm:.1f} sccm")
print(f"Silane pressure at zero load: {silane_torr:.3f} Torr")
print(f"Volume outflow Q: {Q * 1e3:.2f} L/s")
print(f"Surface rate constant k: {k * 100:.2f} cm/s")
print(f"Mean thermal speed of silane: {thermal_speed:.0f} m/s")
print(f"Reaction probability per collision: {reaction_probability:.2e}")
print(f"R0 if order is one half: {R0_half:.2f} nm/min")
print(f"R0 with extra product gas: {R0_gas:.2f} nm/min")
print(f"R0 without back-mixing, 400 cells: {R0_chain:.2f} nm/min")
print(f"Shift from 200 to 400 cells: {R0_chain - R0_chain200:.4f} nm/min")
print(f"R0 from plug-flow formula: {R0_plug:.2f} nm/min")
print(f"Activation energy (rough): {activation_eV:.1f} eV")
print(f"R0 if three-wafer run was 1 K colder: {R0_cold:.2f} nm/min")
print(f"Trial gas cracking loss relative to Q: {crack:.2f} (no unit)")
print(f"R0 with trial gas cracking: {R0_crack:.2f} nm/min")
print(f"Largest shift of R0 among these: {largest_shift:.2f} nm/min")
print(f"Chamber: {side * 100:.0f} x {side * 100:.0f} x {height * 100:.0f} cm")
print(f"Silane diffusivity at 300 K, 1 atm: {diffusivity_300K_1atm * 1e4:.1f} cm2/s")
print(f"Silane diffusivity in reactor: {D * 1e4:.0f} cm2/s")
print(f"Residence time: {residence:.3f} s")
print(f"Diffusive mixing time: {mixing:.3f} s")
print(f"Gap between wafers: {wafer_gap * 100:.1f} cm")
print(f"Centre depletion relative to edge: {100 * (1 - centre):.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Measured rate, one wafer: 100.0 nm/min
Measured rate, three wafers: 80.0 nm/min
Slope b: 0.00125 min/nm per wafer
Intercept a: 0.00875 min/nm
Zero-load rate R0: 114.29 nm/min
Simulated rate on tiny coupon: 114.29 nm/min
Straight line in R, zero load: 110.00 nm/min
Predicted rate, two wafers: 88.89 nm/min
Straight line in R, two wafers: 90.00 nm/min
Feed fraction deposited, one wafer: 12.5 %
Feed fraction deposited, three wafers: 30.0 %
Sensitivity dR0/dR(1): 1.959 (no unit)
Sensitivity dR0/dR(3): -1.020 (no unit)
R0 error for independent 1 nm/min errors: 2.21 nm/min
Wall-loss test, R(1) and R(3): 183.05, 125.58 nm/min
Wall-loss test, extrapolated: 237.36 nm/min
Wall-loss test, coupon: 237.36 nm/min
Temperature: 950 K
Pressure: 2.0 Torr
Total inlet flow: 500 sccm
Wafer diameter: 200 mm
Growing area per wafer, both faces: 628.3 cm2
Silicon atom density: 4.994e+22 cm^-3
Silane feed from slope: 93.4 sccm
Silane pressure at zero load: 0.374 Torr
Volume outflow Q: 11.01 L/s
Surface rate constant k: 2.50 cm/s
Mean thermal speed of silane: 791 m/s
Reaction probability per collision: 1.27e-04
R0 if order is one half: 112.12 nm/min
R0 with extra product gas: 115.09 nm/min
R0 without back-mixing, 400 cells: 112.63 nm/min
Shift from 200 to 400 cells: -0.0076 nm/min
R0 from plug-flow formula: 112.62 nm/min
Activation energy (rough): 1.6 eV
R0 if three-wafer run was 1 K colder: 113.10 nm/min
Trial gas cracking loss relative to Q: 0.10 (no unit)
R0 with trial gas cracking: 114.51 nm/min
Largest shift of R0 among these: 2.16 nm/min
Chamber: 30 x 30 x 12 cm
Silane diffusivity at 300 K, 1 atm: 0.6 cm2/s
Silane diffusivity in reactor: 1618 cm2/s
Residence time: 0.981 s
Diffusive mixing time: 0.056 s
Gap between wafers: 3.0 cm
Centre depletion relative to edge: 2.53 %
ALL CHECKS PASSED
```
